\section*{Silanol traps and the missing electron channel on bare silicon dioxide}

\section{Counting the charge}

\textbf{Q.} I have a light-emitting polymer on 300 nm of thermal oxide over a doped silicon gate. With negative gate voltage I see a hole channel. With $+60$ V I see no electron current. The gate is a capacitor, so must the electrons not be there?

\textbf{A.} If the contacts can supply them, they are there. The capacitor fixes how many electrons the film side holds, but not whether they can move. Let us first count them.

I use atomic units in the algebra ($\hbar=m_e=e=1$, Gauss's law with $4\pi$), and all densities are per area. Let $V$ be the gate voltage above flat band, with a small drain voltage. The oxide has thickness $d_o$ and relative permittivity $\epsilon_o$, and $N$ is the electron density at its surface. Gauss's law gives $\epsilon_oF_o=4\pi N$ for the oxide field. If nearly all the voltage drops in the oxide, $V=F_od_o$, so
\begin{equation}
N=\frac{\epsilon_oV}{4\pi d_o}. \label{gauss}
\end{equation}
For 60 V across 300 nm the field is 2.00 MV/cm. With $\epsilon_o=3.9$ the induced charge is 0.691 $\mu$C/cm$^2$, or $N=4.31\times10^{12}$ cm$^{-2}$.

\textbf{Q.} And how many silanol groups are on the oxide?

\textbf{A.} That depends on its preparation. I take one SiOH per nm$^2$, a rough value, so $N_t=1.0\times10^{14}$ cm$^{-2}$. There are then 23 silanols for each induced electron. It is enough that $N/N_t=4.3\,\%$ of them can capture an electron for every induced electron to find a trap.

\section{How many electrons stay mobile}

\textbf{Q.} Having enough traps does not prove that the electrons sit in them. What decides that?

\textbf{A.} The energy gained by trapping, set against the number of places in the film. The proposed capture reaction is
\[
\mathrm{SiOH}+e^-\rightarrow \mathrm{SiO}^-+\tfrac12\mathrm{H}_2 .
\]
I describe it by an effective affinity $A_t$, the free energy gained when an electron from vacuum is captured this way. It is not the energy of an empty orbital of the hydroxyl group. If the film has electron affinity $A_s$, the trap depth below its LUMO is $\Delta=A_t-A_s$.

Let the first molecular layer have $N_s$ sites, each holding at most one electron, and let $n$ and $p$ be the mobile and trapped densities. Measure the chemical potential $\mu$ from the LUMO. I leave out spin, which would change the ratios below only by factors of order one. Fermi statistics then gives the ratio of filled to empty sites for each kind:
\begin{equation}
\frac{n}{N_s-n}=e^{\mu/kT}\equiv x,\qquad
\frac{p}{N_t-p}=e^{(\mu+\Delta)/kT}=\frac{x}{b},\qquad b=e^{-\Delta/kT}.
\end{equation}
Solving each for its density and using $n+p=N$,
\begin{equation}
N=\frac{N_sx}{1+x}+\frac{N_tx}{x+b}. \label{balance}
\end{equation}
Multiplication by $(1+x)(x+b)$ gives
\[
N\left[x^2+(1+b)x+b\right]=N_sx^2+N_sbx+N_tx^2+N_tx ,
\]
and collecting powers of $x$,
\begin{equation}
(N_s+N_t-N)x^2+\left[N_sb+N_t-N(1+b)\right]x-Nb=0. \label{quad}
\end{equation}
For $N<N_s+N_t$ the first coefficient is positive and the last is negative. The two roots then have opposite signs, and the positive one is the physical solution.

As a test, all placements of 4000 electrons on $2\times10^5$ molecular sites and $10^5$ traps were summed explicitly for $\Delta=0.15$ eV. The mean mobile number agrees with (\ref{quad}) to within 0.2\,\% of that number.

\textbf{Q.} What does the quadratic say for deep traps?

\textbf{A.} Deep means $b\ll1$, and there are two cases. If $N<N_t$, the linear coefficient tends to $N_t-N>0$ and $x$ is of order $b$, so the quadratic term can be dropped:
\begin{equation}
x\simeq\frac{Nb}{N_t-N},\qquad n\simeq N_sx=\frac{N_sbN}{N_t-N}. \label{below}
\end{equation}
This needs both $N_sb\ll N_t-N$ and $n\ll N_t-N$, so it fails close to $N=N_t$. If $N>N_t$, the linear coefficient is negative and the constant term can be dropped instead:
\begin{equation}
x\simeq\frac{N-N_t}{N_s+N_t-N},\qquad
1+x=\frac{N_s}{N_s+N_t-N},\qquad
n=\frac{N_sx}{1+x}\simeq N-N_t. \label{above}
\end{equation}
The traps fill first, and the surplus is mobile.

For your polymer I take $A_s=3.2$ eV and $A_t=3.8$ eV, both rough, so $\Delta=0.60$ eV. At 300 K, $kT=0.02585$ eV and $b=8.33\times10^{-11}$. With $N_s=2.0\times10^{14}$ cm$^{-2}$, equation (\ref{below}) gives
\[
n\simeq(2.0\times10^{14})(8.33\times10^{-11})\,\frac{4.31}{100-4.31}\ \mathrm{cm^{-2}}
\simeq7.5\times10^{2}\ \mathrm{cm^{-2}} .
\]
This is a fraction $1.7\times10^{-10}$ of the induced charge. The figure assumes that the reaction can run backwards. If the hydrogen escapes, the captured electron cannot return by that route, and fewer remain mobile. It also describes the state after capture is complete. A short gate pulse could find electrons that are not yet trapped, and I have not calculated that capture time.

\textbf{Q.} Can I not raise the gate voltage until the traps are full?

\textbf{A.} By (\ref{above}) the channel opens at $N=N_t$. Inserting this in (\ref{gauss}) gives the threshold above flat band,
\begin{equation}
V_T=\frac{4\pi N_td_o}{\epsilon_o}. \label{threshold}
\end{equation}
If all silanols are active, this is about 1390 V, or an oxide field of 46 MV/cm. The oxide breaks down near 10 MV/cm, again a rough value. The largest density the gate can induce is therefore
\begin{equation}
N_{bd}=\frac{\epsilon_oF_{bd}}{4\pi}\simeq2.2\times10^{13}\ \mathrm{cm^{-2}},
\end{equation}
which does not depend on oxide thickness. A thinner oxide lowers $V_T$, but the field at threshold stays the same.

So there are two conditions. An active share above 4.3\,\% removes the channel at 60 V. An active share above about 22\,\% removes it at every voltage the oxide survives. Between these values a channel would appear at a higher voltage, provided that leakage through the oxide, which grows steeply at high field (see the last section), does not drain it.

\section{Which films escape, and why holes do}

\textbf{Q.} Some materials do show electron transport on bare oxide. Does that contradict you?

\textbf{A.} No, because a larger film affinity makes the traps shallower. Let us find where half the induced electrons are mobile. Put $n=p=N/2$ and $f=N/(2N_t)$. The filled-to-empty ratios become
\begin{equation}
x=\frac{N/2}{N_s-N/2},\qquad \frac{x}{b}=\frac{f}{1-f}
\quad\Rightarrow\quad
\Delta_{1/2}=-kT\ln b=kT\ln\frac{f}{(1-f)\,x}.
\end{equation}
Here $f=0.0216$ and $x=0.0109$, so $\Delta_{1/2}$ is about 0.02 eV and the half-way affinity is 3.78 eV. It lies close to $A_t$ because the numbers of traps and molecular sites are similar. At $\Delta=0$ both kinds of site are equally filled, and the mobile share is $N_s/(N_s+N_t)=2/3$. With the other inputs fixed, the share is 4\,\% at a film affinity of 3.7 eV and 99\,\% at 3.9 eV.

\textbf{Q.} My polymer is disordered. Does a sharp LUMO make sense?

\textbf{A.} It is a simplification that can be corrected. Give the LUMO levels a Gaussian distribution of width $\sigma$ about their mean, and keep the traps sharp. When the film is nearly empty, a level at energy $E$ is filled with probability $e^{(\mu-E)/kT}$, and $\mu$ is set by the traps, which hold nearly all the charge. The mobile density is then multiplied by the average
\begin{equation}
\int\frac{dE}{\sqrt{2\pi}\,\sigma}\,e^{-E^2/2\sigma^2-E/kT}=e^{\sigma^2/2(kT)^2},
\end{equation}
where I completed the square using
\[
-\frac{E^2}{2\sigma^2}-\frac{E}{kT}=-\frac{(E+\sigma^2/kT)^2}{2\sigma^2}+\frac{\sigma^2}{2(kT)^2}.
\]
For $\sigma=0.10$ eV the factor is about 1800, and $n$ rises to $1.3\times10^6$ cm$^{-2}$. At 350 K it is $5\times10^6$ cm$^{-2}$. Both remain negligible beside $4.3\times10^{12}$ cm$^{-2}$. The half-way affinity moves more visibly, from 3.78 to 3.64 eV, because the low-energy tail of the film competes with the traps. These tail electrons are counted as mobile here, which favours the channel.

\textbf{Q.} Why does the same surface leave my holes alone?

\textbf{A.} Under negative gate voltage $\mu$ moves down towards the HOMO, far below the electron trap level, which is then empty and neutral. Take a gap of 2.6 eV. At $-60$ V the chemical potential is about 0.1 eV above the HOMO, hence about 1.9 eV below the trap level. The trap occupancy is of order $10^{-32}$, and the hole density is the full $4.3\times10^{12}$ cm$^{-2}$.

This also assumes that the occupied levels of SiOH lie well below the film's HOMO, so that the group does not give an electron to a hole. That is an input and not a result of the calculation.

There is a useful consequence if electrons captured earlier under positive bias cannot leave. They form a fixed negative sheet $p$, which shifts the flat-band voltage by $+4\pi pd_o/\epsilon_o$. In this model, a hole threshold that moves to positive voltage after electron bias measures the captured charge.

\section{What a buffer changes}

\textbf{Q.} Now I spin on 50 nm of a hydroxyl-free polymer before the semiconductor. Does it remove the traps?

\textbf{A.} Not if the silanols remain underneath. Let the buffer have thickness $d_b$ and permittivity $\epsilon_b$, with $p$ electrons captured at the oxide surface and $n$ mobile ones above the buffer. The buffer field comes from $n$, and the oxide field from both sheets:
\begin{equation}
F=\frac{4\pi n}{\epsilon_b},\qquad F_o=\frac{4\pi(n+p)}{\epsilon_o},\qquad V=F_od_o+Fd_b .
\end{equation}
Substituting the fields and solving for $n$,
\begin{equation}
n=\frac{V-4\pi p\,d_o/\epsilon_o}{4\pi\,(d_o/\epsilon_o+d_b/\epsilon_b)}. \label{buffer}
\end{equation}
The numerator vanishes at the same $p$ as without a buffer, namely the $N$ of (\ref{gauss}). There are still enough silanols to reach it.

The energy also goes the wrong way for you. The gate is positive, so an electron moving towards it loses energy $Fd_b$, and the silanol level lies $\Delta+Fd_b$ below the LUMO. This extra gain fades as the channel empties, since $F$ is proportional to $n$. In equilibrium the buried traps would still win, by about as much as on bare oxide.

\textbf{Q.} Then why should the buffer help at all?

\textbf{A.} Because the electron has to cross it. The protection is kinetic. Let the conduction level of the buffer lie $\varphi$ above the film's LUMO. At distance $z$ into the buffer the remaining barrier is $\varphi-Fz$. In the WKB approximation, with tunnelling mass $m$, the crossing probability is $e^{-S}$ up to a prefactor, where
\begin{equation}
S=2\int_0^{d_b}\!\sqrt{2m(\varphi-Fz)}\,dz .
\end{equation}
Put $u=\varphi-Fz$, so that $dz=-du/F$. For $Fd_b<\varphi$,
\begin{equation}
S=\frac{2\sqrt{2m}}{F}\int_{\varphi-Fd_b}^{\varphi}\!u^{1/2}du
=\frac{4\sqrt{2m}}{3F}\left[\varphi^{3/2}-(\varphi-Fd_b)^{3/2}\right]. \label{wkb}
\end{equation}
For weak field the bracket tends to $\tfrac32\varphi^{1/2}Fd_b$, and $S$ to $2d_b\sqrt{2m\varphi}$, the result for a rectangular barrier. For $Fd_b>\varphi$ the barrier ends inside the buffer at $z=\varphi/F$, and the second term in the bracket is absent. The electron then enters the buffer's conduction band, and at fixed field more thickness no longer increases $S$.

With $\nu$ attempts per second, and if every crossing ends in capture, the loss time of one electron is $\tau=e^S/\nu$.

\textbf{Q.} How thick must the buffer be?

\textbf{A.} Take a buffer affinity of 1.2 eV, so $\varphi=2.0$ eV, with $\epsilon_b=2.65$, the free-electron mass and $\nu=10^{13}$ s$^{-1}$. For 3 nm at 60 V, equation (\ref{buffer}) with $p=0$ gives
\[
F=\frac{V}{d_b+d_o\epsilon_b/\epsilon_o}=\frac{60\ \mathrm V}{(3+203.8)\ \mathrm{nm}}=0.290\ \mathrm{V/nm}.
\]
The barrier falls by 0.87 eV across the buffer. In units of eV and nm the factor $\sqrt{2m}$ is 5.123, so
\[
S=\frac{4\times5.123}{3\times0.290}\left(2.00^{3/2}-1.13^{3/2}\right)\simeq38 .
\]
At a fixed gate voltage of 60 V the results are:
\begin{center}
\begin{tabular}{rrl}
buffer (nm) & $S$ & loss time (s)\\
1 & 14 & $10^{-7}$\\
2 & 27 & $4\times10^{-2}$\\
3 & 38 & $4\times10^{3}$\\
5 & 57 & $7\times10^{11}$
\end{tabular}
\end{center}
These are orders of magnitude at best. A numerical solution of the Schr\"odinger equation at 2.36 MV/cm gave a change in the logarithm of the transmission between 2 and 3 nm that agrees with the change in $S$ to within 5\,\%. The WKB prefactor, however, can change a time by up to about a factor of ten.

A loss time of $10^5$ s, about one day, needs 3.3 nm. It needs 4.5 nm if the barrier is 1.5 eV, and 5.2 nm if the barrier stays at 2.0 eV but the tunnelling mass is half the free mass. A continuous film of several nanometres therefore suffices in this model, at this voltage.

\textbf{Q.} Does the loss keep its initial rate?

\textbf{A.} It slows down. Each mobile electron is captured at the rate $1/\tau$, so $dp/dt=n/\tau$. Differentiating (\ref{buffer}) at fixed $V$,
\begin{equation}
\frac{dn}{dt}=-\frac{d_o/\epsilon_o}{d_o/\epsilon_o+d_b/\epsilon_b}\,\frac{dp}{dt}
=-\frac{C_s}{C_o}\,\frac{n}{\tau},
\end{equation}
where $C_o$ is the oxide capacitance and $C_s$ that of oxide and buffer in series. The factor is below one because the gate replaces part of the lost charge from the contacts. As $n$ falls, so does $F$. The integrand of $S$ then grows at every $z$, and $\tau$ lengthens. For 3 nm the channel has lost half its charge after about $2\times10^4$ s, about six times later than a constant $\tau$ would give.

\textbf{Q.} What does my 50 nm layer cost me, and what does it gain?

\textbf{A.} It costs capacitance. Here $d_o/\epsilon_o=76.9$ nm and $d_b/\epsilon_b=18.9$ nm, so $C_s/C_o=76.9/95.8=0.80$ and $n=3.5\times10^{12}$ cm$^{-2}$. The buffer field is 2.36 MV/cm, and the barrier ends after 8.5 nm. For an electron at the LUMO edge $S\simeq82$, which corresponds to a time of order $10^{22}$ s. This exponent exceeds $\varphi/kT\simeq77$, so at 300 K the few electrons with higher thermal energy dominate the crossing. Averaging $e^{-S}$ over a Boltzmann distribution of energies shortens the time to about $10^{15}$ s, and the loss is still negligible. This average is carried by electrons about 1.2 eV above the LUMO edge, so it assumes that the film has states there; if they reach only 0.5 eV above the edge, the time is about $10^{18}$ s. For the thin buffers in the table the same average changes the time by at most a factor of about three. Neither long time is a lifetime: pinholes, or hopping through defect states of the polymer, could act far sooner, and they are not in the model.

In the linear regime the drain current is the sheet conductance $en\mu_e$ times the width-to-length ratio $W/L$ and the drain voltage $V_D$. For a mobility $\mu_e=10^{-3}$ cm$^2$/Vs, $W/L=1000$ and $V_D=5$ V,
\begin{equation}
I=en\mu_e\frac WL V_D\simeq2.8\times10^{-6}\ \mathrm A
\end{equation}
with the buffer. On bare oxide, at the same mobility, it is $6\times10^{-16}$ A for a sharp LUMO and $1\times10^{-12}$ A with the disorder above. These two currents count only the first molecular layer, and a leakage current of $10^{-11}$ A would hide either one.

The gate voltage is still limited. In a thick buffer $S\propto1/F\propto1/V$. A loss time of $10^5$ s needs $S=\ln(10^{18})=41.4$, which is reached at $60\times81.7/41.4\simeq118$ V. The thermal spread of energies lowers this by a few volts. A rough buffer breakdown field of 5 MV/cm corresponds to 127 V.

\textbf{Q.} Could I use a silane monolayer instead of a polymer?

\textbf{A.} It works differently, since it removes the silanols that it reacts with. If a share $\theta$ is capped and the rest stay active and accessible, (\ref{above}) gives $n\simeq N-N_t(1-\theta)$. Setting this to $N/2$,
\begin{equation}
\theta=1-\frac{N}{2N_t}\simeq97.8\,\% .
\end{equation}
Below 95.7\,\% the channel at 60 V collapses to a residue. With the disorder above and a film a hundred layers thick, the current is about $10^{-8}$ A at 95\,\% and $2\times10^{-9}$ A at 90\,\%, under 1\,\% of the buffered current but above a leakage of $10^{-11}$ A. A treatment that caps nine silanols in ten would fail here, although it removes most of the traps.

\section{How far to trust the picture}

\textbf{Q.} Which of your simplifications could overturn the result?

\textbf{A.} Repulsion between electrons is not one of them at 60 V. At the mean spacing $N^{-1/2}$, with the average permittivity 3.45 of oxide and film, it is $\sqrt N/3.45$, or 0.09 eV, against a depth of 0.60 eV. At the breakdown density it is 0.19 eV. This is the energy of one pair. Summed over an ordered triangular sheet at 60 V, moving an electron from its place to a distant gap between the others costs about 0.2 eV, which adds to the trap depth and so works against the channel.

The single-layer picture is a fair approximation for an open channel, where nearly all the induced charge is mobile. In a thick film with Boltzmann statistics, the field obeys $dF/dz=-F^2/(2kT)$, so it halves within $2kT/F_s$, where $F_s=4\pi N/\epsilon_s$ is its value at the interface. For $\epsilon_s=3.0$ this is 0.2 nm, less than a molecular layer, and about 70\,\% of the charge lies within the first 0.5 nm. On the bare oxide the trapped charge screens the gate instead, and the few mobile electrons spread through the film. No layer holds more of them than the first, so a hundred layers raise their number at most a hundredfold. With the disorder above, that is about $10^8$ cm$^{-2}$ and $10^{-10}$ A, still more than four orders of magnitude below the buffered channel. Small mobile shares, such as the 4\,\% at a film affinity of 3.7 eV, are underestimated by the single layer.

Escape through the oxide is negligible at 60 V: for a 2.3 eV barrier and a mass of 0.4 the exponent is 75. It falls as $1/V$, however. With the same attempt rate the loss time of a mobile electron is about 10 s at 139 V, $7\times10^{-4}$ s at 200 V and $3\times10^{-7}$ s at 300 V. For a 10 $\mu$m channel the transit time $L^2/(\mu_eV_D)$ is $2\times10^{-4}$ s, so above roughly 200 V gate leakage competes with the drain current.

The affinities, silanol density and mobility are rough typical values, and the mobility may itself change with the surface. The assumption most open to doubt is that all silanols are active. If one in ten were, (\ref{threshold}) would give 139 V, below oxide breakdown, and a channel could appear. The explanation at all voltages therefore rests on an active share above about 22\,\%.

\textbf{Q.} So if the buffer gives me an electron channel, have I proved that silanols were the traps?

\textbf{A.} You have shown that the oxide surface mattered, provided the contacts and the film were the same in both devices. If the bare device also had poor electron injection, a missing current would prove little. But a hydrophobic buffer may also keep adsorbed water away from the channel, and water can take part in electron trapping. The count shows that silanols are numerous enough, and with the assumed $A_t$ deep enough, to do it alone. To separate the two causes you would have to vary the silanol density and the water content independently. Most of the values quoted here are in the numerical output below.

\section*{Calculated quantities}
\begin{verbatim}
oxide, buffer thickness: 300, 50 nm
permittivity oxide, buffer, film: 3.9, 2.65, 3.0
gate voltage 60 V, temperature 300 K
thermal energy kT: 0.02585 eV
molecular sites Ns: 2.0e+14 cm^-2
silanols Nt: 1.0e+14 cm^-2
affinity film, trap, buffer: 3.2, 3.8, 1.2 eV
trap depth 0.60 eV, buffer barrier 2.00 eV
oxide field, bare: 2.00 MV/cm
induced density, bare: 4.311e+12 cm^-2
induced charge, bare: 0.691 uC/cm2
silanols per induced electron: 23.2
active share that empties channel: 4.31 %
density at oxide breakdown (10 MV/cm): 2.155e+13 cm^-2
active share needed at breakdown: 21.6 %
threshold if all silanols active: 1392 V
oxide field at that threshold: 46.4 MV/cm
Boltzmann factor b: 8.33e-11
mobile density, bare: 7.50e+02 cm^-2
same, disorder 0.10 eV: 1.33e+06 cm^-2
same, disorder and 350 K: 5.03e+06 cm^-2
mobile share at film affinity 3.2 eV: 1.74e-10
mobile share at film affinity 3.6 eV: 9.12e-04
mobile share at film affinity 3.7 eV: 4.17e-02
mobile share at film affinity 3.8 eV: 6.67e-01
mobile share at film affinity 3.9 eV: 9.89e-01
mobile share at film affinity 4.0 eV: 1.00e+00
half-mobile affinity, no disorder: 3.782 eV
half-mobile affinity, disorder: 3.644 eV
film gap 2.6 eV; hole density at -60 V: 4.311e+12 cm^-2
log10 trap occupancy with holes: -31.9
mobile density with buffer, initial: 3.462e+12 cm^-2
buffered/bare induced density: 0.803
field in 50 nm buffer: 2.36 MV/cm
attempt rate: 1e+13 1/s
buffer 1 nm: S = 13.9, loss time 1.1e-07 s
buffer 2 nm: S = 26.8, loss time 4.2e-02 s
buffer 3 nm: S = 38.3, loss time 4.4e+03 s
buffer 5 nm: S = 57.2, loss time 6.9e+11 s
buffer 50 nm: S = 81.7, loss time 3.2e+22 s
half-loss time, 3 nm: 1.8e+04 s
thickness for 1e+05 s: 3.29 nm
same, barrier 1.5 eV: 4.51 nm
same, tunnelling mass 0.5: 5.19 nm
gate voltage for 1e+05 s, 50 nm: 118 V
gate voltage at buffer breakdown: 127 V
capping that keeps half the charge: 97.8 %
mobility 0.001 cm2/Vs, W/L 1000, drain 5 V
drain current, buffered: 2.77e-06 A
drain current, bare: 6.0e-16 A
drain current, bare with disorder: 1.1e-12 A
neighbour repulsion at 60 V: 0.087 eV
neighbour repulsion at breakdown: 0.194 eV
classical channel thickness: 0.20 nm
oxide tunnelling exponent (2.3 eV, mass 0.4): 75
\end{verbatim}
